**Comment on the claim that the $D^{-3}$ law governs the binding of graphene sheets in contact**

The manuscript argues as follows. Two undoped graphene sheets at distance $D$ attract with an energy per area $-C_3/D^3$, whereas sheets with a gap attract as $-C_4/D^4$. The $D^{-3}$ law is the signature of the gapless Dirac cones, and a computed energy curve near graphite spacing falls more slowly than $D^{-4}$. The authors conclude that the cones supply most of the interlayer attraction in graphite.

The asymptotic law is correct and the conclusion does not follow. The slower power wins as $D\to\infty$, which says nothing about $D\approx 3.3$ Å, and the manuscript never includes the gapped response against which the cone term must be weighed. It also treats "the anomalous part" as a defined quantity, which at contact it is not until a definition is given.

**The energy of two polarizable sheets**

The model has two identical parallel sheets of zero thickness, undoped, at $T=0$, without retardation, in the random-phase approximation (RPA), in Gaussian units. $E(D)$ is the interlayer correlation energy per area. It is the attraction alone, without overlap repulsion.

Let a sheet at $z=0$ carry dipole moment per area $(P_x,P_z)e^{iqx}$. A surface charge $\sigma e^{iqx}$ obeys $(\partial_z^2-q^2)\phi=-4\pi\sigma\delta(z)$, so $\phi=(2\pi\sigma/q)e^{-q|z|}$. The in-plane moment gives $\sigma=-iqP_x$. The normal moment gives charge density $-P_z\delta'(z)$, hence $\phi=-P_z\partial_z[(2\pi/q)e^{-q|z|}]$. Together,
$$\phi=2\pi\,[-iP_x+P_z\,\mathrm{sgn}\,z]\,e^{-q|z|},\qquad E_x=-iq\phi,\qquad E_z=q\,\mathrm{sgn}(z)\,\phi .$$
At $z=+D$ the field is $TP$, with
$$T=2\pi q e^{-qD}\begin{pmatrix}-1&-i\\-i&1\end{pmatrix}=-2\pi qe^{-qD}\,b\,b^{T},\qquad b=\begin{pmatrix}1\\ i\end{pmatrix},$$
and at $z=-D$ the same formulas give $T^\dagger P$. In its own plane the sheet feels $E_x=-2\pi qP_x$. With $\alpha_\parallel$ the response to the total in-plane field, $P_x=\alpha_\parallel(E_x^{\rm ext}-2\pi qP_x)$, so the response to the external field is $\tilde\alpha_\parallel=\alpha_\parallel/(1+2\pi q\alpha_\parallel)$. The normal polarizability $\alpha_\perp$ is defined directly as the response to the external field. Both have the dimension of length.

In RPA each electronic transition acts as a harmonic oscillator, and the energy at given $q$ is the shift of $\tfrac{\hbar}{2}\sum\omega$. The identity
$$\frac{\hbar}{2\pi}\int_0^\infty du\,\ln\frac{u^2+\omega^2}{u^2+\omega_0^2}=\frac{\hbar}{2}(\omega-\omega_0)$$
holds because both sides vanish at $\omega=\omega_0$ and $\int_0^\infty 2\omega\,du/(u^2+\omega^2)=\pi$ makes their $\omega$-derivatives equal. Summed over modes, the logarithm becomes that of a ratio of determinants. Let $M_1$ be the squared-frequency matrix of one sheet, $N=u^2+M_1$, and let $G^T$ map oscillator amplitudes to $(P_x,P_z)$, so that $G^TN^{-1}G=\tilde\alpha=\mathrm{diag}(\tilde\alpha_\parallel,\alpha_\perp)$ at imaginary frequency $iu$. The intersheet block is $C=-GTG^T$, and the block determinant divided by $(\det N)^2$ is $\det(1-N^{-1}CN^{-1}C^\dagger)$. Using $\det(1-XY)=\det(1-YX)$ to move the rightmost $G^T$ to the front gives $\det(1-\tilde\alpha T\tilde\alpha T^\dagger)$. Here
$$\tilde\alpha T\tilde\alpha T^\dagger=(2\pi q)^2e^{-2qD}\,(b^T\tilde\alpha b^*)\;\tilde\alpha b\,b^\dagger$$
has rank one, $\det(1-\xi\eta^\dagger)=1-\eta^\dagger \xi$ for column vectors, and $b^T\tilde\alpha b^*=b^\dagger\tilde\alpha b=\tilde\alpha_\parallel+\alpha_\perp$. With $\int d^2q/(2\pi)^2=\int q\,dq/2\pi$ for an isotropic response,
$$E(D)=\frac{\hbar}{4\pi^2}\int_0^\infty q\,dq\int_0^\infty du\,\ln\!\left(1-r^2e^{-2qD}\right),\qquad r=\frac{x}{1+x}+2\pi q\alpha_\perp,\quad x=2\pi q\alpha_\parallel. \tag{1}$$
Since $r<1+2\pi q\alpha_\perp(0)\le e^{2\pi q\alpha_\perp(0)}$, the logarithm is real whenever $2\pi\alpha_\perp(0)<D$.

**The cone response, resolved by transition frequency**

An in-plane total potential energy $V$ induces the density $\chi_0V$. For electrons the induced charge is then $e^2\chi_0\phi$, and comparison with $\sigma=-iqP_x=-q^2\alpha\phi$ gives $\alpha_\pi=-e^2\chi_0/q^2$. For $H=\hbar v\,\boldsymbol\sigma\cdot\mathbf k$ the spinors are $(1,\pm e^{i\theta})/\sqrt2$. The interband overlap between $\mathbf k$ and $\mathbf k'=\mathbf k+\mathbf q$ is $F=|1-e^{i(\theta-\theta')}|^2/4=(kk'-\mathbf k\cdot\mathbf k')/2kk'$, and the transition frequency is $\omega=v(k+k')$. The two orderings, valence at $\mathbf k$ or at $\mathbf k'$, contribute $1/(-\hbar\omega+i\hbar u)-1/(\hbar\omega+i\hbar u)=-2\omega/\hbar(\omega^2+u^2)$. With spin and valley degeneracy 4,
$$\chi_0=-\frac{4}{(2\pi)^2}\int d^2k\,F\,\frac{2\omega}{\hbar(\omega^2+u^2)} .$$
Put $\mathbf p=\mathbf k+\mathbf q/2=(q/2)(\cosh\mu\cos\nu,\ \sinh\mu\sin\nu)$. Expanding $(\cosh\mu\cos\nu\mp1)^2+\sinh^2\mu\sin^2\nu$ with $\sinh^2\mu=\cosh^2\mu-1$ gives $(\cosh\mu\mp\cos\nu)^2$, so $k,k'=(q/2)(\cosh\mu\mp\cos\nu)$ and $\omega=vq\cosh\mu$. The Jacobian is $(q/2)^2(\cosh^2\mu-\cos^2\nu)=kk'$. Also $\mathbf k\cdot\mathbf k'=p^2-q^2/4=(q/2)^2(\cosh^2\mu+\cos^2\nu-2)$, so $kk'-\mathbf k\cdot\mathbf k'=(q^2/2)\sin^2\nu$ and $F\,d^2k=(q^2/4)\sin^2\nu\,d\mu\,d\nu$. The $\nu$ integral gives $\pi q^2/4$, leaving $\chi_0=-(q^2/2\pi\hbar)\int d\mu\,\omega/(\omega^2+u^2)$. Setting $w=vq\sinh\mu$, for which $dw=\omega\,d\mu$ and $\omega^2=v^2q^2+w^2$,
$$\alpha_\pi=\frac{e^2}{2\pi\hbar}\int\frac{dw}{w^2+s^2},\qquad s^2=v^2q^2+u^2. \tag{2}$$
Over all $w$ this is $e^2/4\hbar s$. No transition exists below $\omega=vq$. Those below a frequency $\omega_c$ have $w<W=\sqrt{\omega_c^2-v^2q^2}$ and contribute
$$\alpha_{\rm low}=\frac{e^2}{2\pi\hbar s}\arctan\frac Ws\quad(q<\omega_c/v),\qquad \alpha_{\rm low}=0\quad(q>\omega_c/v). \tag{3}$$

An unbounded cone holds infinite oscillator strength. The f-sum rule requires $u^2\alpha\to ne^2/m$ for one electron per atom, with $n$ atoms per area. Ending (2) at $w=\Omega$ gives $u^2\alpha_\pi\to e^2\Omega/2\pi\hbar$, so $\Omega=2\pi n\hbar/m$. The remaining response is modelled by two oscillators that carry the valence f-sum, $\alpha_\sigma=3ne^2/m(\omega_\sigma^2+u^2)$ in plane and $\alpha_\perp=4ne^2/m(\omega_\perp^2+u^2)$ normal to it, and $\alpha_\parallel=\alpha_\pi+\alpha_\sigma$.

**The two power laws and their cross term**

For the unbounded cone alone, put $u=vqy$. Then $x=a/\sqrt{1+y^2}$ with $a=\pi e^2/2\hbar v$, and $r=a/(a+\sqrt{1+y^2})$ does not depend on $q$. With $\ln(1-\zeta)=-\sum_j \zeta^j/j$ and $\int_0^\infty q^2e^{-2jqD}dq=2/(2jD)^3=1/4j^3D^3$,
$$E=-\frac{C_3}{D^3},\qquad C_3=\frac{\hbar v}{16\pi^2}\int_0^\infty dy\,\mathrm{Li}_4(r^2),\qquad \mathrm{Li}_4(\zeta)=\sum_j \zeta^j/j^4. \tag{4}$$
The power comes from scale invariance: $r$ stays of order one as $q\to0$, over a frequency width proportional to $vq$.

For a gapped sheet the polarizabilities are finite at $q\to0$, so $r\to2\pi q(\alpha_\parallel+\alpha_\perp)$ is small and the logarithm is $-r^2e^{-2qD}$. With $\int q^3e^{-2qD}dq=6/(2D)^4=3/8D^4$,
$$E\to-\frac{C_4}{D^4},\qquad C_4=\frac{3\hbar}{8}\int_0^\infty du\,(\alpha_\parallel+\alpha_\perp)^2_{q=0}, \tag{5}$$
valid for $D\gg2\pi\alpha_\parallel(0)$. Partial fractions give $\int_0^\infty \omega_1^2\omega_2^2\,du/[(\omega_1^2+u^2)(\omega_2^2+u^2)]=\frac{\omega_1^2\omega_2^2}{\omega_2^2-\omega_1^2}\frac{\pi}{2}\left(\frac1{\omega_1}-\frac1{\omega_2}\right)=\pi\omega_1\omega_2/2(\omega_1+\omega_2)$, which is $\pi\omega_1/4$ for equal frequencies. For the two oscillators alone,
$$C_4^{\sigma}=\frac{3\hbar}{8}\left[\frac\pi4\left(\alpha_\sigma(0)^2\omega_\sigma+\alpha_\perp(0)^2\omega_\perp\right)+\pi\alpha_\sigma(0)\alpha_\perp(0)\frac{\omega_\sigma\omega_\perp}{\omega_\sigma+\omega_\perp}\right].$$

These laws do not simply add, because (1) contains $r^2$. At large $D$ a window $avq\ll u\ll\omega_\sigma$ opens. There the unbounded cone gives $r\approx avq/u$, and everything else adds $2\pi q\alpha_{\rm res}$. The part of the cone above $\Omega$ is absent and must be subtracted, $(e^2/2\pi\hbar)\int_\Omega^\infty dw/w^2=e^2/2\pi\hbar\Omega$, so $\alpha_{\rm res}=\alpha_\sigma(0)+\alpha_\perp(0)-e^2/2\pi\hbar\Omega$. The cross term in the logarithm is $-2(avq/u)(2\pi q\alpha_{\rm res})e^{-2qD}$, and $\int du/u$ from order $v/D$ to order $\omega_\sigma$ is $\ln D$ plus a constant. Then $\delta E=-(\hbar/4\pi^2)(4\pi av\alpha_{\rm res})(3/8D^4)\ln D$, and $\hbar av=\pi e^2/2$ gives
$$E=-\frac{C_3}{D^3}-\frac{A\ln D+B}{D^4}+\dots,\qquad A=\frac{3}{16}e^2\alpha_{\rm res}, \tag{6}$$
where the unit of $D$ in the logarithm is absorbed in $B$. The relative correction to the $D^{-3}$ law decays only as $\ln D/D$.

**What "anomalous part" can mean**

Let $E_{\rm gap}(D;\omega_c)$ be (1) with $\alpha_{\rm low}$ removed, and $\Delta(D;\omega_c)=E-E_{\rm gap}$. The total $E$ does not depend on $\omega_c$. All cross terms between soft transitions and the background are counted in $\Delta$.

For any $\omega_c>0$ and $D\gg v/\omega_c$, the relevant $q\sim1/D$ has $W\to\omega_c$. The remaining $\pi$ response has the finite static value $(e^2/2\pi\hbar)(1/\omega_c-1/\Omega)$, so $E_{\rm gap}$ obeys (5), and by (6) $\Delta\to-C_3/D^3$. The entire $D^{-3}$ law is thus carried by transitions below $\omega_c$, however small $\omega_c$ is. Conversely $\omega_c$ is not fixed by the asymptote, and the split at contact is a convention.

For $D\ll v/\omega_c$, (3) confines $\Delta$ to $q<\omega_c/v$, where $e^{-2qD}\to1$. If also $2\pi\alpha_{\rm res}\omega_c/v\ll1$ and $\omega_c\ll\Omega$, the background drops out. Put $q=(\omega_c/v)\xi$, $u=\omega_c\eta$, $\varsigma=\sqrt{\xi^2+\eta^2}$. Then $x_{\rm all}=a\xi/\varsigma$, and from (3) with $\pi/2-\arctan(W/s)=\arctan(s/W)$, $x_{\rm gap}=x_{\rm all}(2/\pi)\arctan(\varsigma/\sqrt{1-\xi^2})$. The measure $q\,dq\,du$ supplies $\omega_c^3/v^2$:
$$\Delta\to-K\,\frac{\hbar\omega_c^3}{v^2},\qquad K=\frac1{4\pi^2}\int_0^1\xi\,d\xi\int_0^\infty d\eta\,\ln\frac{1-r_{\rm gap}^2}{1-r_{\rm all}^2}. \tag{7}$$
At large $\eta$ the integrand is $2r\,\delta r\sim\eta^{-1}\eta^{-2}$, so $K$ is a finite function of $a$. The contribution of a fixed set of soft transitions levels off only for $D\ll v/\omega_c$, while $C_3/D^3$ keeps growing because the unbounded cone recruits transitions above $\omega=vq\sim v/D$.

Finally, $|\Delta|$ increases with $\omega_c$. Raising $\omega_c$ lowers $x_{\rm gap}$ at every $(q,u)$, $dr/dx=1/(1+x)^2>0$, and $-\ln(1-r^2e^{-2qD})$ increases with $r$. Removing the whole $\pi$ band therefore gives an upper bound on $\Delta/E$ in this model for every $\omega_c$.

**Numbers at graphite spacing**

The inputs are rough measured sizes, $v\approx1.0\times10^6$ m/s, bond length $\approx1.4$ Å and $D\approx3.3$ Å, and round model parameters $\hbar\omega_\sigma=15$ eV, $\hbar\omega_\perp=30$ eV. The output of the program follows this comment.

Then $\hbar v=6.582$ eV Å, $e^2=14.40$ eV Å, $a=(\pi/2)(2.188)=3.436$, and $n=0.3928$ Å$^{-2}$. With $\hbar^2/m=7.620$ eV Å$^2$, $\hbar\Omega=2\pi(0.3928)(7.620)=18.8$ eV and $ne^2\hbar^2/m=43.1$ eV$^2$ Å. Hence $\alpha_\sigma(0)=3(43.1)/15^2=0.575$ Å and $\alpha_\perp(0)=4(43.1)/30^2=0.192$ Å, and $2\pi\alpha_\perp(0)=1.20$ Å is below $D$. The integral in (4) is 3.174, so $C_3=6.582\times3.174/16\pi^2=0.1323$ eV Å. The oscillator formula gives $C_4^\sigma=3.08$ eV Å$^2$. With $\alpha_{\rm res}=0.644$ Å, $A=(3/16)(14.40)(0.644)=1.74$ eV Å$^2$, and quadrature of (1) between $10^5$ and $10^6$ Å returns the same three figures.

At $D=3.3$ Å, (1) gives $E=-14.3$ meV/Å$^2$ ($-229$ mJ/m$^2$). For $\hbar\omega_c=2$ eV, chosen as a range over which the cone is still nearly linear, $E_{\rm gap}=-13.914$ against $E=-14.268$ meV/Å$^2$, the extra digits being kept only for the subtraction. Thus $\Delta=-0.35$ meV/Å$^2$ ($-5.7$ mJ/m$^2$) and $\Delta/E=0.354/14.27=2.5\%$. The share varies with the convention:

| $\hbar\omega_c$ (eV) | 0.5 | 1 | 2 | 3 | 4 | 6 | all $\pi$ |
|---|---|---|---|---|---|---|---|
| $\Delta/E$ (%) | 0.10 | 0.56 | 2.5 | 5.0 | 7.4 | 12 | 24 |

The last entry is the bound, not an estimate of the anomalous share, since it removes transitions up to and beyond 18.8 eV. The $\sigma$ and normal responses alone give $-10.8$ meV/Å$^2$.

The extrapolated asymptote is not negligible: $C_3/D^3=0.1323/3.3^3=3.68$ meV/Å$^2$, or 26% of $|E|$. It exceeds what the entire $\pi$ band contributes in the presence of the background, $14.268-10.783\approx3.5$ meV/Å$^2$. The upper limit $\Omega$ and the screening factor $1/(1+x)^2$ lower the $\pi$ contribution, and cross terms with the background raise it. These were not separated, and the near equality of the two numbers has not been shown to be more than a feature of these parameters.

Only $0.354/3.68=9.6\%$ of the extrapolated value survives in $\Delta$. One cause can be quantified. The $j=1$ term of (4) weights $q$ by $q^2e^{-2qD}$, peaked at $q=1/D$, where the threshold is $\hbar v/D=2.0$ eV. Here $v/\omega_c=3.29$ Å is nearly $D$, so (3) vanishes above the peak. The weight below it is $\tfrac12\int_0^2t^2e^{-t}dt=1-5e^{-2}$, about a third. Within that range $\Delta$ further lacks the transitions with $w>W$. Contact lies in the crossover, and (7), with $K\approx0.0063$ read off at $\hbar\omega_c=0.002$ eV, gives 1.16 meV/Å$^2$ when carried to 2 eV. Both limiting forms overestimate $|\Delta|$ there, by factors of about 10 and 3.

The authors should not repair their estimate by adding asymptotes. $C_4^\sigma/D^4=26.0$ meV/Å$^2$ is 2.4 times the true $\sigma$-plus-normal value of 10.8. With all response above 2 eV, $C_4=7.72$ eV Å$^2$ gives 65 meV/Å$^2$, 4.7 times $|E_{\rm gap}|$. The condition of (5) fails, since at $q=1/D$, $u=0$ the $\sigma$ part of $x$ alone is $2\pi(0.575)/3.3=1.1$.

The slope argument fails for a related reason. If $\int r^2du\propto q^\beta$, the leading term of (1) scales as $D^{-(2+\beta)}$. Unscreened gapped response with $q$-independent polarizabilities has $\beta=2$, while $x/(1+x)$ at fixed $\alpha_\parallel$ has logarithmic slope $1/(1+x)<1$ in $q$, which lowers $\beta$. The computed local exponent $-d\ln|E|/d\ln D$ at contact is 3.37 for the total and 3.42 for $E_{\rm gap}$, which has no gapless transition and whose exponent reaches 4 at large $D$. That screening accounts for most of the reduction is a conjecture, since its share was not isolated from the $q$-dependence of $\alpha_\pi$. An exponent between 3 and 4 at contact is in any case no evidence for the anomaly. The total exponent is still 3.30 at 10 Å, 3.28 at 30 Å and 3.2 at 100 Å.

The anomalous part takes over farther out. For 2 eV, $\Delta/E$ is 15% at 10 Å, 38% at 30 Å and 66% at 100 Å, passing one half at 49 Å. $C_3/D^3$ reaches half of $|E|$ at 28 Å and 90% at about 640 Å.

**Checks**

The program asserts the tensor $T$ against real-space quadrature of the dipole field, and the $u$ integral in (1) against diagonalized normal modes to $10^{-4}$ relative. It asserts (3) against a $k$-space integral with numerically obtained spinors to 0.2%. Against the double quadrature it asserts (4), the limit $\Delta D^3\to-C_3$ for 0.5, 2 and 6 eV to 0.2%, both $C_4$ values to 0.1% and $A$ to 1%. For (7) it asserts the exponent $3\pm0.05$ and a change below 2% on doubling $D$, but not the integral for $K$. It also asserts the increase along the table, a gapped exponent below 3.7 at contact, and a 2 eV share below 10% in the scan and the lattice variant.

Varying $\hbar\omega_\sigma$ over 12 to 20 eV and $\hbar\omega_\perp$ over 25 to 40 eV moves $|E|$ between 9.1 and 19.8 meV/Å$^2$, so $E$ is known to no better than tens of per cent of its value. The 2 eV share stays between 1.9% and 3.6%, and the $C_3$ share between 19% and 40%. Replacing the truncated cone by a nearest-neighbour tight-binding band of the same velocity (hopping 3.13 eV, carrying 0.635 electrons per atom of f-sum) changes $\alpha_{\rm low}$ at $q=0.15$ Å$^{-1}$, $\hbar u=1$ eV from 1.453 to 1.464 Å, and gives $E=-13.8$ meV/Å$^2$ and $\Delta/E=2.6\%$.

**Limits of the analysis**

The shares are relative to the model attraction, not to net binding. The measured cleavage energy of graphite is roughly 20 meV/Å$^2$ after repulsion, but it separates two stacks and includes pairs of layers beyond the nearest, so it does not test the two-sheet $E$ directly. Taken only as a rough scale, the two-sheet $|\Delta|$ is about 2% of that 20 meV/Å$^2$. Finite thickness, umklapp local fields and overlap act mainly at large $q$, whereas $\Delta$ lives at $q<0.30$ Å$^{-1}$, so they should change mainly the total $E$. The share then falls if they strengthen the total attraction and rises if they weaken it. Their net effect was not computed. A graphite stack was not treated. Corrections beyond RPA, including renormalization of $v$, change $C_3$. Retardation alters the gapped part beyond about $c/\omega_\sigma=132$ Å, so the 640 Å figure is a property of the non-retarded model and the 100 Å figures are marginal. Doping with Fermi wave number $k_F$ ends the scale invariance behind (4) when $k_FD\gtrsim1$, and temperature does so when $k_BT\gtrsim\hbar v/D$.

**Recommendation**

The claim about contact should be withdrawn. A revision should include the gapped in-plane and normal response in (1) without expanding in $q$, state the $\omega_c$ by which the anomalous part is defined, report $\Delta/E$ as a function of it, and confine statements about $D^{-3}$ dominance to separations of several tens of ångströms and beyond, under stated limits on doping and temperature.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
v = 1.0e+06 m/s, bond = 1.4 A, D = 3.3 A
hw_sigma = 15.0 eV, hw_perp = 30.0 eV, hw_c = 2.0 eV
e^2 = 14.3996 eV A, hbar^2/m = 7.6200 eV A^2
hbar v = 6.5821 eV A, e^2/(hbar v) = 2.1877, a = 3.4364
n = 0.3928 1/A^2, f per electron = 43.095 eV^2 A
hbar Omega = 18.804 eV
hbar v/D = 1.995 eV, w_c/v = 0.3039 1/A, v/w_c = 3.291 A
alpha_sigma(0) = 0.5746 A, alpha_perp(0) = 0.1915 A
alpha_pi above w_c (q=0,u=0) = 1.0240 A
2 pi alpha_perp(0) = 1.203 A
integral of Li4(r^2) dy = 3.1741
C3 = 0.13230 eV A
C4 (sigma and perp only) = 3.0793 eV A^2
C4 (all above w_c) = 7.7193 eV A^2
alpha_res = 0.6443 A
A formula = 1.7395 eV A^2, A from quadrature = 1.7403 eV A^2
K = 0.00628, K w_c^3/(hv)^2 = 1.160 meV/A^2
C3/D^3 = 3.681 meV/A^2
C4(sigma, perp)/D^4 = 25.97 meV/A^2
C4(above w_c)/D^4 = 65.09 meV/A^2
E total = -14.268 meV/A^2 = -228.6 mJ/m^2
E gapped (above w_c) = -13.914 meV/A^2
E sigma and perp only = -10.783 meV/A^2
Delta = -0.3544 meV/A^2 = -5.68 mJ/m^2
share Delta/E, hw_c = 0.5 eV: 0.10 %
share Delta/E, hw_c = 1.0 eV: 0.56 %
share Delta/E, hw_c = 2.0 eV: 2.48 %
share Delta/E, hw_c = 3.0 eV: 4.96 %
share Delta/E, hw_c = 4.0 eV: 7.41 %
share Delta/E, hw_c = 6.0 eV: 11.53 %
share Delta/E, hw_c = inf eV: 24.42 %
(C3/D^3)/|E| at contact = 25.8 %
|Delta|/(C3/D^3) at contact = 9.6 %
local exponent at contact: total 3.365, gapped 3.418
D = 10 A: Delta/E = 14.9 %, C3 share = 37.0 %, exponent 3.300
D = 30 A: Delta/E = 38.0 %, C3 share = 50.8 %, exponent 3.279
D = 100 A: Delta/E = 66.4 %, C3 share = 68.8 %, exponent 3.215
Delta/E = 50 % at D = 49.2 A
C3/D^3 = 50 % of |E| at D = 28.3 A, 90 % at D = 644 A
retardation length c/w_sigma = 132 A
scan |E|: 9.11 to 19.76 meV/A^2
scan Delta/E: 1.87 to 3.63 %
scan C3 share: 18.6 to 40.4 %
tight binding t = 3.134 eV, f-sum = 0.635 electrons per atom
alpha_low(q=0.15 1/A, u=1 eV): cone 1.4534 A, lattice 1.4643 A
tight binding E = -13.83 meV/A^2, Delta = -0.355 meV/A^2
tight binding Delta/E = 2.57 %
every check passed
```
